**Half the tunnelling energy in the heat current of a driven level**

The program tests that the scattering energy current into a wide-band reservoir is dE/dt + ½ dE_T/dt, where E is the reservoir energy and E_T its tunnelling energy. It propagates two finite reservoirs and asserts that the fitted share of dE_T/dt lies within 0.05 of one half at the larger bandwidth; the output gives 0.489, and 0.501 after extrapolation in the inverse bandwidth. It asserts that doubling a slow drive frequency multiplies the remainder of the second-order heat law by 6 to 10, at zero and at finite temperature, and that of the first-order tunnelling law by 3.3 to 4.7. For a germanium hole dot with total width Γ = 100 µeV driven at 1 GHz, it asserts that mean heat equals mean work, and that shares 0 and 1 give clearly negative heat during the cycle. With share ½ the left contact's zero-temperature heat current runs from −0.0015 to 2.91 fW, so it is non-negative only to leading order. At 100 mK reversible heat makes it negative for part of the cycle, which is also asserted. The last lines give rough scales for effects left out of the zero-temperature model, among them an 11% change of Γ over one drive amplitude, taken from the tunnelling exponent alone. A small ratio there does not mean a small change in the heat: a finite band and a varying Γ add heat of first order in the level speed, which can reach about 1 to 2 fW in the left contact, depending on the shape of the band and on how Γ varies, and make the heat current negative for part of the cycle.

## Program and output

```python
# Heat current of a driven resonant level between wide-band reservoirs.
# Result under test: the scattering energy current into reservoir a equals
#   dE_a/dt + (1/2) dE_Ta/dt
# (E_a reservoir energy, E_Ta tunnelling energy), and for slow driving at zero
# temperature the leading-order heat current is (h/2)(Gamma/Gamma_a) I_a^2 >= 0.
# Model units: total width Gamma = 1, hbar = 1, common chemical potential 0 (test 1 is biased).
# Level: mean + amp*cos(freq*t). G is the driven retarded level amplitude.
import numpy as np
from scipy import constants as sc
from scipy.special import jv, expit


def energy_grid(top, reach, count=3001):
    """Energies and Simpson weights, dense near zero, from -reach to top."""
    u = np.linspace(-np.arcsinh(reach), np.arcsinh(top), count)
    simpson = np.ones(count)
    simpson[1:-1:2] = 4.0
    simpson[2:-1:2] = 2.0
    return np.sinh(u), simpson * (u[1] - u[0]) / 3 * np.cosh(u)


def driven_amplitude(times, energies, mean, amp, freq):
    """Periodic G(t,E) from its Bessel series, and its time derivative."""
    z = amp / freq
    top = int(1.3 * z) + 40
    m = np.arange(-top, top + 1)
    poles = 1 / (energies[None, :] - mean - m[:, None] * freq + 0.5j)
    waves = jv(m, z)[None, :] * np.exp(1j * freq * np.outer(times, m))
    g = np.exp(-1j * z * np.sin(freq * times))[:, None] * (waves @ poles)
    level = mean + amp * np.cos(freq * times)
    dg = -1j * ((level[:, None] - energies[None, :] - 0.5j) * g + 1)
    return g, dg


def exact_response(times, mean, amp, freq, kt):
    """Totals over reservoirs: heat, dE_T/dt, particle current, occupation."""
    e, w = energy_grid(35 * kt, 1e6)
    if kt > 0:
        w = w * expit(-e / kt)
    g, dg = driven_amplitude(times, e, mean, amp, freq)
    prod = np.conj(g) * dg
    heat = (-2 * e * prod.real + dg.real - prod.imag) @ w / (2 * np.pi)
    tunnel_rate = 2 * dg.real @ w / (2 * np.pi)
    current = -2 * prod.real @ w / (2 * np.pi)
    occupation = np.abs(g) ** 2 @ w / (2 * np.pi)
    return heat, tunnel_rate, current, occupation


def density(x):
    return 1 / (2 * np.pi) / (x**2 + 0.25)


def slow_heat(times, mean, amp, freq, kt):
    """Derived slow-drive heat current through second order in frequency."""
    level = mean + amp * np.cos(freq * times)
    v = -amp * freq * np.sin(freq * times)
    acc = -amp * freq**2 * np.cos(freq * times)
    if kt == 0:
        return np.pi * density(-level) ** 2 * v**2
    y = np.linspace(-35, 35, 2001)
    thermal = (y[1] - y[0]) / (4 * np.cosh(y / 2) ** 2)
    e = kt * y[None, :]
    x = e - level[:, None]
    r = density(x)
    dr2 = 2 * r * (-4 * np.pi * x * r**2)
    v, acc = v[:, None], acc[:, None]
    body = e * r * v + np.pi * (r**2 * v**2 + e * (v**2 * dr2 - acc * r**2))
    return body @ thermal


def scattering_energy_current(times, gammas, mus, kt, mean, amp, freq):
    """Outgoing minus incoming energy flux of each reservoir."""
    e, w = energy_grid(max(mus) + 35 * kt, 1e4)
    g, dg = driven_amplitude(times, e, mean, amp, freq)
    fermi = [expit(-(e - mu) / kt) for mu in mus]
    result = []
    for a in range(2):
        flux = -e * fermi[a] * np.ones((len(times), 1))
        for b in range(2):
            root = np.sqrt(gammas[a] * gammas[b])
            s = float(a == b) - 1j * root * g
            ds = -1j * root * dg
            flux += fermi[b] * (e * np.abs(s)**2 + (np.conj(s) * 1j * ds).real)
        result.append(flux @ w / (2 * np.pi))
    return np.array(result)


def finite_reservoirs(half_band, gammas, mus, kt, mean, amp, freq):
    """Propagate discrete reservoirs; differentiate energies by definition."""
    per_lead = int(round(2 * half_band / 0.25))
    spacing = 2 * half_band / per_lead
    band = -half_band + spacing * (np.arange(per_lead) + 0.5)
    size = 2 * per_lead + 1
    h = np.diag(np.concatenate([band, band, [mean]]))
    hop = [np.sqrt(gam * spacing / (2 * np.pi)) for gam in gammas]
    parts = [slice(0, per_lead), slice(per_lead, 2 * per_lead)]
    for a in range(2):
        h[parts[a], -1] = hop[a]
        h[-1, parts[a]] = hop[a]
    lam, vecs = np.linalg.eigh(h)
    fill = np.concatenate([expit(-(band - mu) / kt) for mu in mus] + [[0.0]])
    used = np.where(fill > 1e-8)[0]
    fill = fill[used]
    c = vecs.T[:, used].astype(complex)
    q = vecs[-1, :]
    dt = 2 * np.pi / freq / 384
    samples = int(np.ceil(12 / dt)) + 32 * np.arange(12)
    gap = 4
    wanted = set(samples - gap) | set(samples + gap)
    seen = {}
    for step in range(samples[-1] + gap + 1):
        if step in wanted:
            psi = vecs @ (np.exp(-1j * lam * step * dt)[:, None] * c)
            row = []
            for a in range(2):
                pa = psi[parts[a]]
                row.append(band @ (np.abs(pa) ** 2 @ fill))
                mix = np.conj(pa.sum(axis=0)) * psi[-1]
                row.append(2 * hop[a] * (mix.real @ fill))
            seen[step] = np.array(row)
        mid = (step + 0.5) * dt
        qt = np.exp(1j * lam * mid) * q
        kick = np.exp(-1j * amp * np.cos(freq * mid) * dt) - 1
        c += np.outer(kick * qt, np.conj(qt) @ c)
    rates = np.array([(seen[s + gap] - seen[s - gap]) / (2 * gap * dt)
                      for s in samples])
    return samples * dt, rates[:, [0, 2]].T, rates[:, [1, 3]].T


# Test 1: which share of the tunnelling energy matches scattering theory?
drive = dict(mean=0.3, amp=1.0, freq=1.2)
bias = dict(gammas=(0.6, 0.4), mus=(0.5, -0.5), kt=0.2)
share, misfit = {}, {}
for half_band in (20.0, 40.0):
    t, lead_rate, tun_rate = finite_reservoirs(half_band, **bias, **drive)
    w_scatt = scattering_energy_current(t, **bias, **drive)
    share[half_band] = (np.sum((w_scatt - lead_rate) * tun_rate)
                        / np.sum(tun_rate**2))
    misfit[half_band] = [np.max(np.abs(lead_rate + x * tun_rate - w_scatt))
                         / np.max(np.abs(w_scatt)) for x in (0.0, 0.5, 1.0)]
print("Fitted tunnelling share, half band 20 Gamma: %.4f" % share[20.0])
print("Fitted tunnelling share, half band 40 Gamma: %.4f" % share[40.0])
print("Share extrapolated in 1/band: %.4f" % (2 * share[40.0] - share[20.0]))
print("Misfit/peak for shares 0, 1/2, 1 (band 40): %.3f %.3f %.3f"
      % tuple(misfit[40.0]))
assert abs(share[40.0] - 0.5) < 0.05      # finite band: error of order 1/band
assert misfit[40.0][1] < 0.08
assert misfit[40.0][1] < misfit[20.0][1]
assert min(misfit[40.0][0], misfit[40.0][2]) > 4 * misfit[40.0][1]

# Test 2: remainder of the slow expansion must scale as frequency cubed.
phases = 2 * np.pi * (np.arange(24) + 0.3) / 24
for kt in (0.0, 0.1):
    rest = []
    for freq in (0.02, 0.04):
        tt = phases / freq
        exact = exact_response(tt, 0.3, 1.0, freq, kt)[0]
        rest.append(np.max(np.abs(exact - slow_heat(tt, 0.3, 1.0, freq, kt))))
    ratio = rest[1] / rest[0]
    print("Remainder ratio on doubling frequency, kT=%.1f Gamma: %.2f"
          % (kt, ratio))
    assert 6 < ratio < 10

# Test 3: first-order law for the tunnelling energy, at zero temperature.
rest = []
for freq in (0.02, 0.04):
    tt = phases / freq
    lev, vel = 0.3 + np.cos(phases), -freq * np.sin(phases)
    rate = exact_response(tt, 0.3, 1.0, freq, 0.0)[1]
    rest.append(np.max(np.abs(rate - 2 * vel * lev * density(lev))))
print("Tunnelling-rate remainder ratio (4 expected): %.2f"
      % (rest[1] / rest[0]))
assert 3.3 < rest[1] / rest[0] < 4.7

# Worked example: hole dot in a germanium well, rough typical parameters.
gamma_l, gamma_r, mean_uev, amp_uev = 60.0, 40.0, 30.0, 100.0   # micro-eV
f_ghz = 1.0
gamma = gamma_l + gamma_r
left = gamma_l / gamma
gamma_j = gamma * 1e-6 * sc.e
hf_uev = sc.h * f_ghz * 1e9 / sc.e * 1e6
freq = hf_uev / gamma
mean, amp = mean_uev / gamma, amp_uev / gamma
to_fw = gamma_j**2 / sc.hbar * 1e15
to_na = sc.e * gamma_j / sc.hbar * 1e9
times = 2 * np.pi / freq * np.arange(400) / 400
heat, tun, cur, occ = exact_response(times, mean, amp, freq, 0.0)
joule = slow_heat(times, mean, amp, freq, 0.0)
speed = -amp * freq * np.sin(freq * times)
work = np.mean(speed * occ)
assert abs(work - np.mean(heat)) < 1e-5 * work
assert abs(np.mean(tun)) < 1e-6
assert np.min(heat - tun / 2) < -0.1 * np.max(heat)
assert np.min(heat + tun / 2) < -0.1 * np.max(heat)

print("Gamma_L, Gamma_R: %.0f, %.0f ueV" % (gamma_l, gamma_r))
print("Level mean, amplitude: %.0f, %.0f ueV" % (mean_uev, amp_uev))
print("Drive frequency: %.1f GHz; photon energy: %.3f ueV" % (f_ghz, hf_uev))
print("Photon energy / Gamma: %.4f" % freq)
k = 100
rho = density(mean)
resist = sc.h / (2 * sc.e**2) / left
print("-- left contact, quarter period after the top of the drive --")
print("Level speed: %.4f ueV/ps" % (speed[k] * gamma * gamma_j / sc.hbar
                                    * 1e-12))
print("Spectral density at mu: %.6f per ueV" % (rho / gamma))
print("Slow-drive current: %.4f nA" % (left * rho * speed[k] * to_na))
print("Exact current: %.4f nA" % (left * cur[k] * to_na))
print("Joule resistance: %.3f kOhm" % (resist / 1e3))
print("Joule heat, slow law: %.4f fW" % (left * joule[k] * to_fw))
print("Exact heat current: %.4f fW" % (left * heat[k] * to_fw))
print("Half tunnelling rate, exact: %.4f fW" % (left * tun[k] / 2 * to_fw))
print("Half tunnelling rate, slow law: %.4f fW"
      % (left * speed[k] * mean * rho * to_fw))
print("-- left contact, whole cycle at zero temperature --")
print("Slow-law Joule peak: %.4f fW" % (left * np.max(joule) * to_fw))
for name, x in (("0", -0.5), ("1/2", 0.0), ("1", 0.5)):
    y = left * (heat + x * tun) * to_fw
    print("Share %s: min %.4f, max %.4f, mean %.4f fW"
          % (name, y.min(), y.max(), y.mean()))
print("Mean slow-law Joule heat: %.4f fW" % (left * np.mean(joule) * to_fw))
print("Drive work, both contacts: %.4f fW" % (work * to_fw))
print("Largest |exact - slow law| / peak: %.4f"
      % (np.max(np.abs(heat - joule)) / np.max(joule)))
fast = exact_response(2 * np.pi * np.arange(200) / 200, mean, amp, 1.0, 0.0)[0]
print("Fast drive (photon = Gamma): min/max heat %.4f"
      % (fast.min() / fast.max()))

print("-- rough scales of neglected effects, not bounds on the heat error --")
for t_mk in (20.0, 100.0):
    kt = sc.k * t_mk * 1e-3 / gamma_j
    warm = exact_response(times, mean, amp, freq, kt)[0]
    lev = mean + amp * np.cos(freq * times)
    slope = 4 * np.pi * lev * density(lev) ** 2
    rev = np.pi**2 / 3 * kt**2 * slope * speed
    print("%.0f mK: kT %.3f ueV, left heat min %.4f, max %.4f fW"
          % (t_mk, kt * gamma, left * warm.min() * to_fw,
             left * warm.max() * to_fw))
    print("%.0f mK: reversible heat peak (low-T law) %.4f fW"
          % (t_mk, left * np.max(np.abs(rev)) * to_fw))
assert warm.min() < 0     # reversible heat has either sign when warm

mass, eps_r, radius_nm, g_factor, field_t = 0.06, 16.0, 40.0, 10.0, 1.0
barrier_mev, width_nm = 2.0, 40.0
m_si, radius = mass * sc.m_e, radius_nm * 1e-9
mev = 1e-3 * sc.e
spacing = 2 * sc.hbar**2 / (m_si * radius**2) / mev
charging = sc.e**2 / (8 * sc.epsilon_0 * eps_r * radius) / mev
bohr_magneton = sc.e * sc.hbar / (2 * sc.m_e)
zeeman = g_factor * bohr_magneton * field_t / mev
cyclotron = sc.hbar * sc.e * field_t / m_si / mev
upper = (mean_uev - amp_uev + 1e3 * zeeman) / gamma
upper_fill = 0.5 - np.arctan(2 * upper) / np.pi
kappa = np.sqrt(2 * m_si * barrier_mev * mev) / sc.hbar
drift = kappa * width_nm * 1e-9 / barrier_mev * amp_uev * 1e-3
print("Ge hole mass %.2f m_e, permittivity %.0f, dot radius %.0f nm"
      % (mass, eps_r, radius_nm))
print("g factor %.0f, field %.1f T, barrier %.1f meV x %.0f nm"
      % (g_factor, field_t, barrier_mev, width_nm))
print("Zero-field level spacing %.3f meV, charging energy %.3f meV" % (spacing, charging))
print("Zeeman splitting %.3f meV, cyclotron energy %.3f meV"
      % (zeeman, cyclotron))
print("Largest filling of the upper spin level, without charging: %.4f" % upper_fill)
print("Finite-band scale Gamma/(pi*half cyclotron): %.4f"
      % (gamma * 1e-3 / (np.pi * cyclotron / 2)))
print("Relative change of Gamma over one amplitude (exponent only): %.3f" % drift)
print("every check passed")
```

Printed output:

```
Fitted tunnelling share, half band 20 Gamma: 0.4772
Fitted tunnelling share, half band 40 Gamma: 0.4891
Share extrapolated in 1/band: 0.5010
Misfit/peak for shares 0, 1/2, 1 (band 40): 0.406 0.022 0.436
Remainder ratio on doubling frequency, kT=0.0 Gamma: 9.31
Remainder ratio on doubling frequency, kT=0.1 Gamma: 7.51
Tunnelling-rate remainder ratio (4 expected): 3.87
Gamma_L, Gamma_R: 60, 40 ueV
Level mean, amplitude: 30, 100 ueV
Drive frequency: 1.0 GHz; photon energy: 4.136 ueV
Photon energy / Gamma: 0.0414
-- left contact, quarter period after the top of the drive --
Level speed: -0.6283 ueV/ps
Spectral density at mu: 0.004681 per ueV
Slow-drive current: -0.2827 nA
Exact current: -0.2357 nA
Joule resistance: 21.511 kOhm
Joule heat, slow law: 1.7196 fW
Exact heat current: 1.1606 fW
Half tunnelling rate, exact: -8.2306 fW
Half tunnelling rate, slow law: -8.4821 fW
-- left contact, whole cycle at zero temperature --
Slow-law Joule peak: 2.9284 fW
Share 0: min -9.4363, max 9.5589, mean 0.6683 fW
Share 1/2: min -0.0015, max 2.9101, mean 0.6683 fW
Share 1: min -8.1484, max 12.1232, mean 0.6683 fW
Mean slow-law Joule heat: 0.6695 fW
Drive work, both contacts: 1.1139 fW
Largest |exact - slow law| / peak: 0.3619
Fast drive (photon = Gamma): min/max heat 0.1425
-- rough scales of neglected effects, not bounds on the heat error --
20 mK: kT 1.723 ueV, left heat min -0.0005, max 2.9074 fW
20 mK: reversible heat peak (low-T law) 0.0488 fW
100 mK: kT 8.617 ueV, left heat min -0.1728, max 3.1140 fW
100 mK: reversible heat peak (low-T law) 1.2199 fW
Ge hole mass 0.06 m_e, permittivity 16, dot radius 40 nm
g factor 10, field 1.0 T, barrier 2.0 meV x 40 nm
Zero-field level spacing 1.587 meV, charging energy 3.534 meV
Zeeman splitting 0.579 meV, cyclotron energy 1.929 meV
Largest filling of the upper spin level, without charging: 0.0312
Finite-band scale Gamma/(pi*half cyclotron): 0.0330
Relative change of Gamma over one amplitude (exponent only): 0.112
every check passed
```
